# Cusp depth and late smoothing of a periodic ripple

## Problem and premises

A GaN wall carries striations that are uniform along their length. In cross-section the solid occupies $y\le A\cos kx$, with amplitude $A>0$ and wavelength $\lambda=2\pi/k$. In the model, each etch cycle removes all solid within a distance $\delta$ of the current surface. The step $\delta$ is independent of position, orientation and curvature; nothing is redeposited and no matter moves along the surface.

Find the peak-to-valley height $H$ after $N$ cycles, its limiting forms with their leading corrections, and the crossovers. Evaluate them for a model wall.

## 1. Dimensional analysis

A displacement of length at most $N\delta$ is a sum of $N$ displacements of length at most $\delta$, and conversely. Hence $N$ cycles remove everything within $D=N\delta$ of the initial surface.

The four lengths $H$, $A$, $\lambda$ and $D$ form three independent groups:

$$h=\frac{1}{2}\,\frac{H}{A},\qquad a=Ak,\qquad d=kD.$$

Here $a$ is the largest initial slope. The initial radius of curvature at a crest defines a further convenient combination:

$$D_c=\frac{1}{Ak^2}=\frac{1}{A}\left(\frac{\lambda}{2\pi}\right)^2,\qquad \tau=\frac{D}{D_c}=ad.$$

Thus $h$ is a function of $a$ and $\tau$. Scaling $A$, $\lambda$ and $D$ by a common factor scales $H$ by that factor.

## 2. The etched profile

The etched surface is the lower envelope of circles of radius $D$ centred on the initial surface. With $X=kx$, $Y=ky$ and $\theta$ the phase of a centre,

$$Y(X)=\min_{|\theta-X|\le d}\left[a\cos\theta-\sqrt{d^2-(\theta-X)^2}\right].\tag{1}$$

For $0\le X\le\pi$ the minimiser lies in $[0,\pi]$, because folding $\theta$ into this interval preserves $\cos\theta$ and does not increase $|\theta-X|$. Stationarity gives

$$X=\theta-\frac{da\sin\theta}{w},\qquad Y=a\cos\theta-\frac{d}{w},\qquad w=\sqrt{1+a^2\sin^2\theta}.\tag{2}$$

The slope is $dY/dX=-a\sin\theta\le0$, so the highest point is at $X=0$ and the lowest at $X=\pi$. At the latter, $\theta=\pi$ minimises both terms of (1), giving $Y=-a-d$. Subtraction yields

$$kH=\min_{0\le\theta\le\min(d,\pi)}f(\theta),\qquad f=a(1+\cos\theta)+d-\sqrt{d^2-\theta^2}.\tag{3}$$

## 3. The cusp depth

For $0<\theta<\min(d,\pi)$, the derivative $f'=-a\sin\theta+\theta/\sqrt{d^2-\theta^2}$ has the sign of $G(\theta)-d$, where

$$G(\theta)=\sqrt{\theta^2+\frac{\theta^2}{a^2\sin^2\theta}}.$$

Both terms under the root increase on $(0,\pi)$, so $G$ rises monotonically from $1/a$ to infinity. Two cases follow.

**For $D\le D_c$** the minimum is at $\theta=0$, and the height keeps its initial value of twice the amplitude:

$$\boxed{h=1\qquad\text{for }D\le D_c=\frac{1}{Ak^2}.}$$

The shape changes although the height does not. Equation (2) gives

$$\frac{d^2Y}{dX^2}=-\frac{a\cos\theta}{1-da\cos\theta/w^3}.$$

The crest radius is therefore $D_c-D$ and the valley radius $D_c+D$. The crest radius vanishes at $D_c$.

**For $D>D_c$** the minimum is at the single root of $G(\theta)=d$. Two circles, centred at $\pm\theta$, meet at the crest with slopes $\mp a\sin\theta$; this jump in slope is what is meant here by a cusp. With $\sqrt{d^2-\theta^2}=\theta/(a\sin\theta)$, the solution in parametric form is

$$\tau=\frac{\theta w}{\sin\theta},\qquad h=\frac{1+\cos\theta}{2}+\frac{\theta\sin\theta}{2(1+w)},\qquad 0<\theta<\pi.\tag{4}$$

Since $f$ is stationary in $\theta$, the rate of smoothing is its partial derivative with respect to $d$:

$$\frac{dH}{dD}=1-w<0.\tag{5}$$

## 4. Limits in depth at fixed slope

**Just beyond the cusp depth, $0<\tau-1\ll1$.** Expansion of (4) gives $\tau-1\simeq(1+3a^2)\theta^2/6$. Equation (5) becomes $dh/d\tau=(1-w)/(2a^2)\simeq-\theta^2/4$, and integration gives

$$h\simeq1-\frac{3(\tau-1)^2}{4(1+3a^2)}.\tag{6}$$

The height leaves its plateau quadratically, while the slope at the cusp grows as $(\tau-1)^{1/2}$.

**Large depth.** Put $\theta=\pi-\epsilon$ and expand (3) for small $\epsilon$ and $d\gg\pi$:

$$f=\frac{a\epsilon^2}{2}+\frac{(\pi-\epsilon)^2}{2d}+\frac{(\pi-\epsilon)^4}{8d^3}-\frac{a\epsilon^4}{24}+\dots$$

The first two terms have the minimum $\pi^2/[2(d+1/a)]$ at $\epsilon=\pi/(1+\tau)$. The third adds $\pi^4/(8d^3)$ at leading order, and the fourth is of order $d^{-4}$. Therefore

$$H=\frac{\lambda^2}{8(D+D_c)}+\frac{\lambda^4}{128D^3}+O(D^{-4}),\tag{7}$$

or, in powers of $1/D$,

$$\boxed{H=\frac{\lambda^2}{8D}\left[1-\frac{D_c}{D}+\frac{D_c^2+\lambda^2/16}{D^2}+O(D^{-3})\right].}$$

The premises were $D\gg D_c$, which makes $\epsilon$ small, and $D\gg\lambda/2$, which permits expansion of the root. The leading term is independent of the amplitude, which enters the first correction through $D_c$.

**A bound for any amplitude.** For $D\ge\lambda/2$, the trial value $\theta=\pi$ in (3) gives

$$H\le D-\sqrt{D^2-\lambda^2/4}.\tag{8}$$

A target height $H_t\le\lambda/2$ is thus reached no later than $D=\lambda^2/(8H_t)+H_t/2$.

## 5. Limits in slope

**Shallow ripple, $a\ll1$ at fixed $\tau>1$.** Equation (3) becomes

$$h=\min_\theta\left[\frac{1+\cos\theta}{2}+\frac{\theta^2}{4\tau}+\frac{a^2\theta^4}{16\tau^3}+O(a^4)\right].$$

At zeroth order the minimiser $\theta_0$ obeys $\theta_0=\tau\sin\theta_0$. Its shift does not affect the minimum at order $a^2$, so

$$h=\frac{1+\cos\theta_0}{2}+\frac{\theta_0\sin\theta_0}{4}+\frac{a^2\theta_0\sin^3\theta_0}{16}+O(a^4).\tag{9}$$

As $a\to0$, all ripples follow one curve $h(\tau)$. On it the height is halved where $2\cos\theta_0+\theta_0\sin\theta_0=0$, that is, at $\tau$ = 3.90.

**Steep ripple, $a\gg1$ at fixed $d<\pi$.** The root of $G=d$ is $\theta\simeq d-d/(2a^2\sin^2d)$. Substitution in (3) gives

$$kH=a(1+\cos d)+d-\frac{d}{2a\sin d}+O(a^{-3}).\tag{10}$$

To leading order $h=\cos^2(kD/2)$, so the height is halved at $D=\lambda/4$.

**Steep ripple at fixed $d>\pi$.** With $q=\sqrt{d^2-\pi^2}$, the expansion about $\theta=\pi$ is $f\simeq d-q+a\epsilon^2/2-\pi\epsilon/q$. Its minimum, at $\epsilon=\pi/(aq)$, is

$$kH=d-q-\frac{\pi^2}{2aq^2}+O(a^{-2}).\tag{11}$$

The bound (8) is therefore attained as $a\to\infty$.

## 6. Crossovers

**From plateau to decay.** By (5) the height falls fastest at $\theta=\pi/2$, which corresponds to the depth

$$D_m=\sqrt{\left(\frac{\pi D_c}{2}\right)^2+\left(\frac{\lambda}{4}\right)^2}.$$

The two terms are equal at $a=1$. For $a\ll1$ the smoothing depth scales as $\lambda^2/A$; for $a\gg1$ it scales as $\lambda$. A steep ripple has $D_c\ll\lambda$, so $D\gg D_c$ alone does not place it in the late regime.

**Between the two steep forms.** Equations (10) and (11) require the shift of $\theta$ from $d$ or $\pi$, respectively, to be small compared with $|d-\pi|$. Both conditions reduce to $|d-\pi|\gg a^{-2/3}$. The change occurs around $D=\lambda/2$, over a width of order $\lambda a^{-2/3}$.

**Between the late corrections.** The relative terms $-D_c/D$ and $\lambda^2/(16D^2)$ have equal magnitude at $D=A\pi^2/4$. Beyond that depth the negative one is the larger.

## 7. Numbers for the model wall

Assume an amplitude of 5 nm, a removal of 0.2 nm per cycle, and three separate ripples with assumed wavelengths of 20, 60 and 200 nm. No measured property of GaN enters, so the results are the model's. Take 500 cycles, giving $D$ = 100 nm, and a target $H_t$ = 1 nm.

| Wavelength (nm) | 20 | 60 | 200 |
|---|---|---|---|
| Slope $a$ | 1.57 | 0.524 | 0.157 |
| $D_c$ (nm) | 2.03 | 18.2 | 203 |
| First cycle ending with a cusp | 11 | 92 | 1014 |
| $D_m$ (nm) | 5.93 | 32.3 | 322 |
| $\tau$ | 49.3 | 5.48 | 0.493 |
| $H$ from (3) (nm) | 0.491 | 3.85 | 10 |
| $\lambda^2/(8D)$ (nm) | 0.500 | 4.50 | not applicable |
| $H$ from (7) (nm) | 0.491 | 3.91 | not applicable |
| Depth to reach $H_t$, from (4) (nm) | 48.5 | 432 | 4800 |

The leading law overestimates the height by 1.8% for the shortest ripple and by 17% for the middle one; equation (7) reduces both errors. The longest ripple has $D<D_c$ and keeps its full height.

Inverting the first term of (7) gives the depth needed for the target:

$$D\simeq\frac{\lambda^2}{8H_t}-D_c=\frac{\lambda^2}{8}\left(\frac{1}{H_t}-\frac{2}{A\pi^2}\right).$$

This reproduces the last row of the table with a largest deviation of 0.98%. At fixed amplitude, target and removal per cycle, the number of cycles needed in the late regime therefore grows as $\lambda^2$.